# Combining biased magnetic random bits by exclusive-or: a program that tests the result

```python
"""Exclusive-or (XOR) of n independent bits, each 1 with probability p.

Result under test: P(XOR = 1) = 1/2 - (1 - 2p)^n / 2.  For p = 3/5 the
distance from 1/2 is 1/(2*5^n), so nine bits are the fewest that come
within 1e-6.  At this p no Boolean function of n bits comes closer.
Symbols: delta = energy splitting of the two magnetic states,
theta = thermal energy, moment = magnetic moment of one free layer,
pitch = centre distance of neighbouring junctions, tau = relaxation time.
The magnetic example uses rough typical values for CoFeB junctions.
"""
from fractions import Fraction
from itertools import product
from math import comb, log, exp, pi, ceil

import numpy as np
from scipy import constants as const
from scipy.linalg import expm

TARGET = 1e-6
P_EXACT = Fraction(3, 5)
p = float(P_EXACT)


def xor_by_enumeration(probabilities):
    """Add the probabilities of all strings with an odd number of ones."""
    total = 0
    for bits in product((0, 1), repeat=len(probabilities)):
        if sum(bits) % 2 == 1:
            weight = 1
            for bit, prob in zip(bits, probabilities):
                weight *= prob if bit else 1 - prob
            total += weight
    return total


# Exact sums over strings against the closed formula
half = Fraction(1, 2)
outputs = {}
for n in range(1, 10):
    outputs[n] = xor_by_enumeration([P_EXACT] * n)
    assert outputs[n] == half - (1 - 2 * P_EXACT) ** n / 2
passing = [n for n in outputs
           if abs(outputs[n] - half) <= Fraction(1, 10**6)]
n_needed = passing[0]
n_real = log(2 * TARGET) / log(abs(1 - 2 * p))
assert passing == [9] and ceil(n_real) == n_needed

# Unequal bits: the product rule
unequal = [Fraction(k, 11) for k in (2, 5, 7, 8)]
bias_product = Fraction(1)
for prob in unequal:
    bias_product *= 1 - 2 * prob
assert xor_by_enumeration(unequal) == (1 - bias_product) / 2

# All Boolean functions: bit N of 'reachable' is set if some function
# has output probability N / 5^n
closest = {}
for n in range(1, 10):
    reachable = 1
    for k in range(n + 1):
        for _ in range(comb(n, k)):
            reachable |= reachable << (3**k * 2**(n - k))
    size = 5**n
    gap = 0
    while not any(v >= 0 and (reachable >> v) & 1
                  for v in ((size - gap) // 2, (size + gap) // 2)
                  if abs(2 * v - size) == gap):
        gap += 1
    closest[n] = Fraction(gap, 2 * size)
    assert closest[n] == abs(outputs[n] - half)

# XOR is not optimal at every p: for two bits at p = 0.7 AND beats it
p_other = Fraction(7, 10)
and_gap = abs(p_other**2 - half)
xor_gap = abs(xor_by_enumeration([p_other] * 2) - half)
assert and_gap < xor_gap

# Window of p for nine bits, checked just inside and just outside
max_bias = (2 * TARGET) ** (1 / n_needed)
p_high = (1 + max_bias) / 2
p_low = 1 - p_high
for edge, inward in ((p_high, -1), (p_low, 1)):
    inside = xor_by_enumeration([edge + inward * 1e-4] * n_needed)
    outside = xor_by_enumeration([edge - inward * 1e-4] * n_needed)
    assert abs(inside - 0.5) < TARGET < abs(outside - 0.5)

# Magnetic junction, rough typical values
diameter_nm, thickness_nm, magnetization = 40.0, 1.5, 1.0e6
temperature, barrier_ev, attempt_s = 300.0, 0.2, 1e-9
ev, k_b = const.e, const.k
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
moment_unit = const.e * const.hbar / const.m_e
field_unit = const.hbar / (const.e * bohr**2)
radius = diameter_nm * 1e-9 / 2
moment = magnetization * pi * radius**2 * thickness_nm * 1e-9
moment_au = moment / moment_unit
theta = k_b * temperature
delta = theta * log(p / (1 - p))
field = delta / hartree / (2 * moment_au) * field_unit
# Boltzmann weights of the two moment directions in this field (SI)
weights = np.exp(np.array([1, -1]) * moment * field / theta)
assert abs(weights[0] / weights.sum() - p) < 1e-7


def p_at(temp):
    """Probability of a one with the splitting held fixed."""
    return 1 / (1 + exp(-delta / (k_b * temp)))


temp_min = delta / (k_b * log(p_high / (1 - p_high)))
assert abs(xor_by_enumeration([p_at(temp_min + 1)] * 9) - 0.5) < TARGET
assert abs(xor_by_enumeration([p_at(temp_min - 1)] * 9) - 0.5) > TARGET


def dipole_energy(distance):
    """Side-by-side perpendicular dipoles, atomic-unit formula, in J."""
    return (const.alpha**2 * moment_au**2
            / (distance / bohr) ** 3 * hartree)


# Finite discs: average the SI dipole energy over both disc areas
axis = (np.arange(40) + 0.5) / 20 - 1
gx, gy = np.meshgrid(axis, axis)
in_disc = gx**2 + gy**2 < 1
dx, dy = gx[in_disc] * radius, gy[in_disc] * radius
pitch_ref = 200e-9
separation = np.hypot(pitch_ref + dx[:, None] - dx[None, :],
                      dy[:, None] - dy[None, :])
disc_energy = const.mu_0 / (4 * pi) * moment**2 * np.mean(separation**-3)
disc_ratio = disc_energy / dipole_energy(pitch_ref)
# next term of the expansion in radius/pitch is about 6e-4
assert abs(disc_ratio - 1 - 2.25 * (radius / pitch_ref) ** 2) < 1e-3

# Nine coupled junctions in a row: exact sum over 512 states
states = np.array(list(product((0, 1), repeat=9)))
spins = 2 * states - 1
odd = states.sum(axis=1) % 2 == 1


def coupled_row(pitch):
    """Offset of the coupled row, and of independent bits with the
    same individual probabilities."""
    energy = -moment * field * spins.sum(axis=1)
    for i in range(9):
        for j in range(i):
            pair = dipole_energy((i - j) * pitch)
            energy = energy + pair * spins[:, i] * spins[:, j]
    weight = np.exp(-(energy - energy.min()) / theta)
    weight /= weight.sum()
    marginals = weight @ states
    return (weight[odd].sum() - 0.5,
            xor_by_enumeration(list(marginals)) - 0.5)


offset_nine = float(outputs[9] - half)
assert abs(coupled_row(1.0)[0] - offset_nine) < 1e-11
rows = {nm: coupled_row(nm * 1e-9) for nm in (60, 100, 200, 400)}
assert abs(rows[60][0]) > TARGET > abs(rows[60][1])
assert abs(rows[400][0]) < TARGET

# One junction read nine times: two-state rate equation
rate_up = exp(-(barrier_ev * ev - delta / 2) / theta) / attempt_s
rate_down = exp(-(barrier_ev * ev + delta / 2) / theta) / attempt_s
tau = 1 / (rate_up + rate_down)
generator = np.array([[-rate_up, rate_up], [rate_down, -rate_down]])


def repeated_reads(spacing):
    """Offset of nine reads, spacing in units of tau."""
    step = expm(generator * tau * spacing)
    decay = exp(-spacing)
    assert abs(step[1, 1] - (p + (1 - p) * decay)) < 1e-12
    assert abs(step[0, 1] - p * (1 - decay)) < 1e-12
    weight = np.where(states[:, 0] == 1, p, 1 - p)
    for i in range(8):
        weight = weight * step[states[:, i], states[:, i + 1]]
    return weight[odd].sum() - 0.5


reads = {t: repeated_reads(t) for t in (1, 3, 5, 10)}
assert abs(reads[3]) > TARGET > abs(reads[10])

print(f"probability of a one, single bit: {p:.1f}")
print(f"target distance from one half: {TARGET:.0e}")
for n in outputs:
    print(f"n={n}: P(XOR=1) = {float(outputs[n]):.9f}, "
          f"offset = {float(outputs[n] - half):+.3e}")
print(f"real-valued threshold for n: {n_real:.3f}")
print(f"smallest whole n: {n_needed}")
print(f"closest of all Boolean functions, n=8: {float(closest[8]):.3e}")
print(f"p=0.7, two bits, distance for AND: {float(and_gap):.3f}")
print(f"p=0.7, two bits, distance for XOR: {float(xor_gap):.3f}")
print(f"largest |2p-1| for nine bits: {max_bias:.4f}")
print(f"window of p for nine bits: {p_low:.4f} to {p_high:.4f}")
print(f"disc diameter: {diameter_nm:.0f} nm")
print(f"disc thickness: {thickness_nm:.1f} nm")
print(f"magnetization: {magnetization:.1e} A/m")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {theta / ev:.5f} eV")
print(f"moment: {moment_au:.4e} atomic units")
print(f"energy splitting: {delta / ev:.5f} eV")
print(f"bias field: {field * 1e3:.3f} mT")
print(f"lowest temperature for nine bits: {temp_min:.1f} K")
for temp in (250, 350):
    off = xor_by_enumeration([p_at(temp)] * 9) - 0.5
    print(f"at {temp} K: p = {p_at(temp):.4f}, offset = {off:+.3e}")
for nm, (full, independent) in rows.items():
    print(f"pitch {nm} nm: pair energy = "
          f"{dipole_energy(nm * 1e-9) / ev:.3e} eV")
    print(f"  offset coupled = {full:+.3e}, "
          f"same p_i but independent = {independent:+.3e}")
print(f"disc/point dipole energy at 200 nm: {disc_ratio:.4f}")
print(f"barrier: {barrier_ev:.2f} eV")
print(f"attempt time: {attempt_s * 1e9:.0f} ns")
print(f"relaxation time: {tau * 1e6:.2f} microseconds")
for t, off in reads.items():
    print(f"one junction, reads {t} tau apart: offset = {off:+.3e}")
print("every check passed")
```

Printed output:

```
probability of a one, single bit: 0.6
target distance from one half: 1e-06
n=1: P(XOR=1) = 0.600000000, offset = +1.000e-01
n=2: P(XOR=1) = 0.480000000, offset = -2.000e-02
n=3: P(XOR=1) = 0.504000000, offset = +4.000e-03
n=4: P(XOR=1) = 0.499200000, offset = -8.000e-04
n=5: P(XOR=1) = 0.500160000, offset = +1.600e-04
n=6: P(XOR=1) = 0.499968000, offset = -3.200e-05
n=7: P(XOR=1) = 0.500006400, offset = +6.400e-06
n=8: P(XOR=1) = 0.499998720, offset = -1.280e-06
n=9: P(XOR=1) = 0.500000256, offset = +2.560e-07
real-valued threshold for n: 8.153
smallest whole n: 9
closest of all Boolean functions, n=8: 1.280e-06
p=0.7, two bits, distance for AND: 0.010
p=0.7, two bits, distance for XOR: 0.080
largest |2p-1| for nine bits: 0.2327
window of p for nine bits: 0.3837 to 0.6163
disc diameter: 40 nm
disc thickness: 1.5 nm
magnetization: 1.0e+06 A/m
temperature: 300 K
thermal energy: 0.02585 eV
moment: 1.0163e+05 atomic units
energy splitting: 0.01048 eV
bias field: 0.445 mT
lowest temperature for nine bits: 256.6 K
at 250 K: p = 0.6193, offset = +1.253e-06
at 350 K: p = 0.5860, offset = +6.602e-08
pitch 60 nm: pair energy = 1.027e-02 eV
  offset coupled = +5.168e-03, same p_i but independent = +3.118e-10
pitch 100 nm: pair energy = 2.218e-03 eV
  offset coupled = -2.983e-06, same p_i but independent = +5.685e-08
pitch 200 nm: pair energy = 2.772e-04 eV
  offset coupled = -7.098e-09, same p_i but independent = +2.117e-07
pitch 400 nm: pair energy = 3.465e-05 eV
  offset coupled = +1.845e-07, same p_i but independent = +2.500e-07
disc/point dipole energy at 200 nm: 1.0232
barrier: 0.20 eV
attempt time: 1 ns
relaxation time: 1.12 microseconds
one junction, reads 1 tau apart: offset = +7.828e-03
one junction, reads 3 tau apart: offset = +2.037e-05
one junction, reads 5 tau apart: offset = +7.468e-07
one junction, reads 10 tau apart: offset = +2.582e-07
every check passed
```
